**Dielectric self-energy of a carrier in a spherical nanocrystal**

A carrier inside a nanocrystal polarizes the boundary between the crystal and its surroundings, and the polarization acts back on the carrier. The energy of this back-action, as a function of the carrier's position, is the dielectric self-energy Σ(r). This section derives Σ(r) for a sphere, averages it over the lowest confined state, and evaluates the average for a silicon sphere in an oxide-like matrix.

**1. Premises and conventions**

SI units are used. The symbols ε₁ and ε₂ denote relative permittivities, and e > 0 is the elementary charge.

(a) The nanocrystal is a sphere of radius R with uniform, isotropic permittivity ε₁. The matrix around it is unbounded and has uniform, isotropic permittivity ε₂. The interface is sharp and carries no free charge.

(b) Both media respond linearly, and their polarization follows the carrier as in electrostatics.

(c) The carrier has an isotropic effective mass m and is confined by an infinitely high wall at r = R. Its unperturbed ground state is called 1s.

(d) Σ(r) is treated to first order in perturbation theory.

(e) The zero of Σ is the energy of the same charge in an unbounded medium of permittivity ε₁.

The formulas for the potential hold for any positive ε₁ and ε₂. Where the sign of ε₁ − ε₂ matters, ε₁ > ε₂ is taken.

**2. Potential of a point charge inside the sphere**

Place a point charge q at distance r′ < R from the centre. Let γ be the angle between the field point r and the charge, both seen from the centre. Inside the sphere the potential is the sum of the potential in unbounded medium 1 and a part φ_ind induced by the boundary:

φ_in = q/(4πε₀ε₁|r − r′|) + φ_ind.

The induced part satisfies Laplace's equation inside the sphere, is finite at the centre, and is symmetric about the axis through the charge. It therefore has the form

φ_ind = Σₙ Aₙ rⁿ Pₙ(cos γ), n = 0, 1, 2, …

where Pₙ are Legendre polynomials. Outside, the potential satisfies Laplace's equation and vanishes at infinity, so that

φ_out = Σₙ Bₙ r⁻⁽ⁿ⁺¹⁾ Pₙ(cos γ).

For r > r′, the generating function of the Legendre polynomials gives

1/|r − r′| = Σₙ (r′ⁿ/rⁿ⁺¹) Pₙ(cos γ).

This expansion holds at and near r = R, because r′ < R. Define three amplitudes at the surface:

Kₙ = q r′ⁿ/(4πε₀ε₁Rⁿ⁺¹), aₙ = AₙRⁿ, bₙ = BₙR⁻⁽ⁿ⁺¹⁾.

The potential is continuous at r = R. Since the Pₙ are orthogonal, continuity holds separately for each n:

Kₙ + aₙ = bₙ.

The normal component of the displacement is also continuous, because the interface has no free charge. Differentiating with respect to r and multiplying by R gives

ε₁[−(n + 1)Kₙ + n aₙ] = −ε₂(n + 1)bₙ.

Insert bₙ = Kₙ + aₙ and collect the terms in aₙ:

aₙ[nε₁ + (n + 1)ε₂] = (n + 1)(ε₁ − ε₂)Kₙ.

Hence

aₙ = gₙKₙ, gₙ = (n + 1)(ε₁ − ε₂)/[nε₁ + (n + 1)ε₂]. (1)

At the position of the charge, r = r′ and cos γ = 1, so Pₙ(1) = 1. The induced potential there is

φ_ind(r′) = Σₙ aₙ(r′/R)ⁿ = [q/(4πε₀ε₁R)] Σₙ gₙ(r′/R)²ⁿ. (2)

**3. From potential to energy**

Build up the charge at a fixed position by raising a factor λ from 0 to 1, with charge λq at each stage. By linearity, the induced potential at that stage is λφ_ind. The bulk part of the potential is the same as in unbounded medium 1, and its work is removed by convention (e). The remaining work is

∫₀¹ λφ_ind q dλ = ½qφ_ind.

Now write r for the carrier's distance from the centre. With q² = e², equation (2) gives

Σ(r) = [e²/(8πε₀R)] Σₙ₌₀^∞ (ε₁ − ε₂)(n + 1)(r/R)²ⁿ / {ε₁[nε₁ + (n + 1)ε₂]}. (3)

The sign of the charge has dropped out. An electron and a hole at the same position therefore have the same self-energy, each counted as the energy of adding that carrier.

At the centre the n = 0 term remains:

Σ(0) = [e²/(8πε₀R)](1/ε₂ − 1/ε₁). (4)

The field energy gives an independent derivation of this value. By Gauss's law, a centred charge has displacement e/(4πr²) in both media. Relative to unbounded medium 1, the energy density D²/(2ε₀ε) changes outside the sphere, and the difference is

∫_R^∞ 4πr² [e/(4πr²)]² (1/ε₂ − 1/ε₁)/(2ε₀) dr = [e²/(8πε₀R)](1/ε₂ − 1/ε₁).

This agrees with (4), including the factor ½ from the charging process.

For ε₁ > ε₂ every coefficient in (3) is positive. The self-energy is then lowest at the centre and increases with r, so the induced polarization pushes the carrier away from the surface.

**4. Behaviour near the surface**

Introduce

ρ = r/R, κ = (ε₁ − ε₂)/(ε₁ + ε₂), s = ε₂/(ε₁ + ε₂).

The denominator of gₙ equals (ε₁ + ε₂)(n + s). Since n + 1 = (n + s) + (1 − s),

gₙ = κ[1 + (1 − s)/(n + s)]. (5)

The geometric series then gives

Σ(r) = [e²κ/(8πε₀ε₁R)] {1/(1 − ρ²) + (1 − s) Σₙ₌₀^∞ ρ²ⁿ/(n + s)}. (6)

In the remaining series, the n = 0 term is 1/s. The terms with n ≥ 1 add up to at most Σₙ₌₁^∞ ρ²ⁿ/n = −ln(1 − ρ²). As ρ approaches 1, this logarithm grows more slowly than 1/(1 − ρ²).

Let d = R − r be the distance to the surface. Then 1 − ρ² = (d/R)(2 − d/R), and for d → 0 the leading term is

Σ ≈ e²κ/(16πε₀ε₁d).

This is the energy of a charge facing a plane interface: an image charge κe at distance 2d produces the potential κe/(8πε₀ε₁d), and half its product with e is the stated energy.

The self-energy thus diverges at the wall. Its expectation value in the 1s state is nevertheless finite, because the probability density of that state vanishes there as d².

**5. The 1s average**

For zero angular momentum, write the wave function as ψ = u(r)/(r√(4π)). The radial equation inside the sphere is

−(ħ²/2m)u″ = Eu, u(0) = u(R) = 0.

Its lowest normalized solution is u = √(2/R) sin(πr/R). The mass affects E but not u. With x = r/R, the radial probability density is 2 sin²(πx) on 0 < x < 1. Define the moments

Iₙ = 2∫₀¹ x²ⁿ sin²(πx) dx, I₀ = 1.

All terms of (3) have the same sign, so the sum and the integral may be interchanged by Tonelli's theorem. First-order perturbation theory gives the energy shift

⟨Σ⟩ = [e²/(4πε₀R)] [½(1/ε₂ − 1/ε₁) + D/ε₁], (7)

where

D = ½ Σₙ₌₁^∞ gₙIₙ. (8)

The first term in (7) comes from n = 0 and equals Σ(0). The term with D contains the position-dependent part of the self-energy. Inserting (5) gives

D = (κ/2)[S₁ + (1 − s)S(s)], (9)

with

S₁ = Σₙ₌₁^∞ Iₙ, S(s) = Σₙ₌₁^∞ Iₙ/(n + s).

Equations (7) and (9) hold without an assumption about the ratio ε₁/ε₂.

**6. Large permittivity ratio**

If ε₁ ≫ ε₂, then s → 0 and κ → 1. The two sums needed in this limit can be evaluated in closed form.

*First sum.* Use Σₙ₌₁^∞ x²ⁿ = 1/(1 − x²) − 1 and the normalization of the state:

S₁ = 2∫₀¹ sin²(πx)/(1 − x²) dx − 1.

Split 2/(1 − x²) into 1/(1 − x) + 1/(1 + x). Substitute u = 1 − x in the first part and u = 1 + x in the second. In both cases sin²(πx) = sin²(πu), and the two ranges join:

S₁ = ∫₀² sin²(πu)/u du − 1 = ½∫₀² [1 − cos(2πu)]/u du − 1.

Define Cin(z) = ∫₀ᶻ (1 − cos w)/w dw = γ_E + ln z − Ci(z), where γ_E is Euler's constant and Ci is the cosine integral. Then

S₁ = ½Cin(4π) − 1. (10)

*Second sum.* Use Σₙ₌₁^∞ x²ⁿ/n = −ln(1 − x²) and 2 sin²(πx) = 1 − cos(2πx):

S(0) = −∫₀¹ ln(1 − x²) dx + ∫₀¹ ln(1 − x²) cos(2πx) dx.

Write ln(1 − x²) = ln(1 − x) + ln(1 + x) and make the same two substitutions. The integrals become

∫₀² ln u du = 2 ln 2 − 2

and

∫₀² ln u cos(2πu) du = −∫₀² sin(2πu)/(2πu) du = −Si(4π)/(2π).

The second line is an integration by parts. Its boundary term vanishes because sin(4π) = 0 and u ln u → 0 for u → 0. The function Si(z) = ∫₀ᶻ (sin w)/w dw is the sine integral. Therefore

S(0) = 2 − 2 ln 2 − Si(4π)/(2π). (11)

The limit of D is C = ½[S₁ + S(0)], or

C = ¼Cin(4π) + ½ − ln 2 − Si(4π)/(4π) = 0.4667. (12)

To see how this limit is approached, compare the terms of the series. For n ≥ 1 and s > 0,

n < n + s ≤ n(1 + s).

Since gₙ = κ(n + 1)/(n + s), and C = ½ Σₙ₌₁^∞ Iₙ(n + 1)/n, it follows for ε₁ > ε₂ that

Cκ/(1 + s) < D < Cκ. (13)

The lower bound is strict because n + s < n(1 + s) for n ≥ 2. As s → 0 both bounds tend to C, which also justifies taking the limit term by term. Replacing D by its upper bound gives the asymptotic formula

⟨Σ⟩ ≈ [e²/(4πε₀R)] [½(1/ε₂ − 1/ε₁) + C(ε₁ − ε₂)/(ε₁(ε₁ + ε₂))], ε₁ ≫ ε₂, (14)

with C = 0.47 to two figures. According to (13), for finite ε₁/ε₂ > 1 this formula overestimates the position-dependent part, by a factor smaller than 1 + s.

**7. Numerical illustration: a silicon sphere in an oxide-like matrix**

For silicon take the static dielectric constant ε₁ = 11.7 (compiled value at 300 K, Ioffe Institute). The matrix represents SiO₂ by an assumed permittivity ε₂ = 3.9, and the radius is set to R = 2 nm. The isotropic 1s state of premise (c) is retained, so the energies below are those of the model.

The permittivities have the ratio ε₁/ε₂ = 3, which gives κ = ½ and s = ¼. Because this ratio is finite, D is evaluated from (9) and then compared with the asymptotic formula.

For s = ¼ the series in S(s) has an elementary sum. Put x = y², so that x²ⁿ = y⁴ⁿ, and note that 1/(n + ¼) = 4/(4n + 1). Then

Σₙ₌₀^∞ y⁴ⁿ⁺¹/(4n + 1) = ∫₀ʸ dz/(1 − z⁴) = ½(artanh y + arctan y),

because 1/(1 − z⁴) = ½[1/(1 − z²) + 1/(1 + z²)]. Multiplication by 4/y gives

Σₙ₌₀^∞ x²ⁿ/(n + ¼) = 2(artanh y + arctan y)/y.

The n = 0 term is 4 and must be subtracted. Averaging with 2 sin²(πx) dx, where dx = 2y dy, yields

S(¼) = 8∫₀¹ sin²(πy²)(artanh y + arctan y) dy − 4 = 0.3111. (15)

Equation (10) gives S₁ = 0.5572. Equation (9) then becomes

D = ¼[S₁ + ¾S(¼)] = 0.1976.

The bounds (13) are 0.1867 and 0.2333, and D lies between them.

The energy scale is e²/(4πε₀R) = 720 meV. The two parts of (7) are:

- the n = 0 part, ½(1/ε₂ − 1/ε₁)e²/(4πε₀R) = 61.5 meV;
- the position-dependent part, (D/ε₁)e²/(4πε₀R) = 12.2 meV.

Their sum is the first-order shift of the 1s level:

⟨Σ⟩ = 73.7 meV.

The shift is positive, so the dielectric mismatch raises the energy needed to add the carrier. The asymptotic formula (14) would give 75.9 meV. It overestimates the position-dependent part by 18 percent and the total by 3.0 percent. The difference is smaller in the total because the n = 0 part, which is the larger one here, is the same in both formulas.